# When to Subtract Constituent Strain in Cluster Expansions of Coherent Alloys

## A case that can be seen through

Take a periodic stack of thick [001] layers of two cubic crystals A and B, a fraction \(x\) of A, bonded without dislocations and otherwise free. Their lattice constants differ by the relative misfit \(f\). Both layers must adopt one in-plane lattice constant, so their in-plane strains obey \(\epsilon_A-\epsilon_B=f\).

Along the normal, each layer relaxes until its normal stress vanishes: \(C_{11}\epsilon_\perp+2C_{12}\epsilon=0\). The energy density is then half of stress times strain, summed over two in-plane axes:
\[
u=\tfrac12\cdot2\,\epsilon\,(C_{11}\epsilon+C_{12}\epsilon+C_{12}\epsilon_\perp)=M\epsilon^2,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
\]
With volume \(\Omega\) per cation, we minimize \(\Omega[xM_A\epsilon_A^2+(1-x)M_B\epsilon_B^2]\) at fixed \(\epsilon_A-\epsilon_B\). The layer forces balance, \(xM_A\epsilon_A=-(1-x)M_B\epsilon_B\equiv g\), so \(f=g\,[1/(xM_A)+1/((1-x)M_B)]\). The energy is \(\Omega g(\epsilon_A-\epsilon_B)=\Omega gf\), or
\[
e_{CS}=\frac{\Omega f^2}{\dfrac1{xM_A}+\dfrac1{(1-x)M_B}} .
\]

For the example used below, \((C_{11},C_{12})\) is (120.4, 56.6) GPa for A and (85.0, 48.7) GPa for B. This gives \(M_A=123.8\) (123.7 from the unrounded constants) and \(M_B=77.9\) GPa. With mean lattice constant 0.5855 nm, \(\Omega=a^3/4=0.0502\ \mathrm{nm^3}\). At \(f=7.00\,\%\) and \(x=1/2\), \(e_{CS}=36.7\) meV per cation.

This energy fills the volume of the layers. However thick they are, it does not fade. A cluster expansion with finite-range interactions sees only the interfaces, whose share falls as the layers thicken. The setting discussed here, constituent-strain subtraction, supplies the missing energy.

## What the setting adds

Let \(\sigma=\pm1\) mark A and B on the fcc cation lattice. Energies are per cation, measured from the relaxed pure crystals in proportion to composition. With the setting on, the energy is
\[
E(\sigma)=E_{CS}(\sigma)+\sum_f D_fJ_f\,[\Pi_f-\Pi_f^{lin}],
\]
\[
E_{CS}(\sigma)=\sum_{\mathbf k\ne0}|S(\mathbf k)|^2\,\frac{e_{CS}(x,\hat{\mathbf k})}{4x(1-x)} .
\]
Here \(\Pi_f\) is the average spin product over clusters of type \(f\), \(D_f\) their number per site and \(J_f\) the fitted interaction. \(\Pi_f^{lin}\) is 1 for even clusters and \(2x-1\) for odd ones, so each bracket vanishes for pure A and pure B. With the setting off, \(E_{CS}\) is absent and the \(J_f\) are fitted to \(E\) itself.

The normalization follows from \(S(\mathbf k)=N^{-1}\sum_{\mathbf R}\sigma_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}\). Parseval's theorem gives \(\sum_{\mathbf k}|S|^2=N^{-1}\sum\sigma^2=1\), and \(S(0)=2x-1\). Hence
\[
\sum_{\mathbf k\neq0}|S(\mathbf k)|^2=1-(2x-1)^2=4x(1-x).
\]
If every wavevector present lies along one axis, \(E_{CS}\) equals \(e_{CS}\) for that axis. A 2+2 superlattice, for instance, has \(|S|^2=0,\tfrac12,0,\tfrac12\), which sums to 1 as it must at \(x=1/2\). For other configurations the formula is an interpolation. The \(J_f\) can correct it where the pattern is fine, but not for thick rods or large inclusions, where the error fills the volume. If A and B differ in shear stiffness, the true energy generally depends on which of them encloses the other, whereas at \(x=1/2\) exchanging them leaves \(|S|^2\), and so \(E_{CS}\), unchanged.

Pair interactions cannot imitate this term. Since \(\Pi_{\mathbf R}=\sum_{\mathbf k}|S|^2\cos(\mathbf k\cdot\mathbf R)\), a finite set of pairs contributes \(\sum_{\mathbf k}|S|^2\sum_{\mathbf R}J_{\mathbf R}[\cos(\mathbf k\cdot\mathbf R)-1]\), with each pair counted once. The inner sum goes to zero as \(\mathbf k\to0\), whereas \(e_{CS}\) tends to a nonzero value that depends on direction.

## Why the plain expansion fails at long period

Consider a superlattice of \(N\) layers per period, and a pair whose ends lie \(m\) layers apart. If both slabs are at least \(m\) layers thick, \(m\) starting layers at each of the two interfaces give an unlike pair. Thus
\[
\Pi=1-2\,\frac{2m}{N},\qquad \Pi-1=-\frac{4m}{N}.
\]
Larger even clusters also deviate only near interfaces, so they too give \(1/N\). For an odd cluster, the spin profile at the B→A interface is minus that at the A→B interface. Its product, measured from one member spin, therefore deviates by opposite amounts at the two interfaces, and the sum is zero. The plain prediction is thus proportional to \(1/N\) once the slabs exceed the cluster range, and it tends to zero instead of \(e_{CS}\).

The [001] case can be done by hand. For pair shells 1 to 6, averaging \(m\) over each shell gives \(D\langle m\rangle=4,2,16,8,16,8\). The nearest-neighbour tetrahedron has two atoms in each of two adjacent layers, so its product is always 1 and it drops out. With the plain interactions fitted below (meV),
\[
\sum D\langle m\rangle J=4(2.392)-2(2.960)-16(1.865)+8(0.915)-16(1.494)-8(0.881)=-49.8 .
\]
The prediction is \(-4(-49.8)/N=199.3/N\): 24.9 meV for 4+4 layers and 6.2 meV for 16+16. The interactions fitted with the setting on give a sum of \(-0.684\), so their correction is \(+2.74/N\). For 4+4 layers the prediction is \(36.41+0.34=36.75\) meV.

## Computing the strain energy for any direction

For a general normal \(\mathbf n\), the layers share all in-plane lattice vectors. Each layer keeps its own normal vector and internal displacement, and \(e_{CS}(x,\mathbf n)\) is the minimum over all of these.

At small misfit this has a closed form. Let \(S_A,S_B\) be the compliance matrices and let the columns of \(Q\) be three orthonormal in-plane strains. A free stack carries no normal traction, so the stress in a layer is \(Qs\), with \(s\) its in-plane part. The in-plane strain measured from that layer's relaxed state is \(Q^TSQ\,s\), so the in-plane stiffness is \(K=(Q^TSQ)^{-1}\). Let \(e\) be the common in-plane strain and \(e_A,e_B\) the relaxed ones, with \(m=e_B-e_A\). Minimizing
\[
\tfrac{\Omega}{2}\left[x(e-e_A)^TK_A(e-e_A)+(1-x)(e-e_B)^TK_B(e-e_B)\right]
\]
gives \(xK_A(e-e_A)=-(1-x)K_B(e-e_B)\equiv g\). Subtracting the two strains gives \(m=[K_A^{-1}/x+K_B^{-1}/(1-x)]g\). The energy is \(\tfrac\Omega2g^T[(e-e_A)-(e-e_B)]=\tfrac\Omega2g^Tm\), so
\[
e_{CS}=\frac\Omega2\,m^T\left[Q^T\!\left(\frac{S_A}{x}+\frac{S_B}{1-x}\right)Q\right]^{-1}m .
\]

Two choices inside the setting deserve attention.

**In-plane relaxation.** For [110] or [201] the best common strain need not be isotropic. If \(K_B\) is a multiple of \(K_A\), the balance condition makes \(e\) a scalar-weighted mean of two isotropic strains, and it stays isotropic. More generally, it stays isotropic whenever an isotropic in-plane strain produces proportional in-plane stresses in the two layers. If it does not, the full minimum is lower. In the example the force field gives a gain of about \(10^{-5}\) meV or less for [110] and [201] at 7 % misfit, while the linear formula with the same elastic constants gives up to \(2.5\times10^{-3}\) meV. Either figure is negligible, so the cheaper isotropic search suffices there. Constituents whose elastic anisotropies differ more need a fresh comparison.

**Folding of wavevectors.** On a lattice, \(\mathbf k\) and \(\mathbf k+\mathbf G\) describe the same wave but may point in different directions. The shortest equivalent is used, with an average over ties. Along [001] and [111] folding leaves the direction alone, and \(E_{CS}\) is independent of period. Along [110] the harmonics are \((2\pi/a)(2t,2t,0)\) with \(t=j/N\) and integer \(j\). Subtracting \((1,1,\pm1)\) gives squared length \(8t^2-8t+3\), which is below \(8t^2\) for \(t>3/8\). At \(t=1/2\) the folded vector is \((0,0,\pm1)\), as it should be, because single-layer [110] and [001] superlattices are the same crystal.

The folded harmonics matter less as the period grows. For two slabs of \(n=N/2\) layers,
\[
|S|^2=\frac{4\sin^2(\pi jn/N)}{N^2\sin^2(\pi j/N)} .
\]
At fixed \(t\) each harmonic carries weight of order \(1/N^2\), and their number grows as \(N\), so their total weight falls as \(1/N\). The [110] strain term accordingly rises from 46.5 to 46.9 to 47.0 meV for \(n=4,8,16\), towards 47.2.

## A test on superlattices outside the fit

The reference energies come from a Keating valence force field for a zinc-blende alloy with a common anion. With \(d\) the relaxed bond length,
\[
E=\sum_{\rm bonds}\frac{3\alpha}{8d^2}(r^2-d^2)^2+\sum_{\rm angles}\frac{3\beta}{8d_id_j}\left(\mathbf r_i\!\cdot\!\mathbf r_j+\frac{d_id_j}{3}\right)^2 ,
\]
where \(\beta\) is averaged for angles between unlike bonds. The parameters for A and B are \(a=0.565\) and 0.606 nm, \(\alpha=41\) and 35 N/m, \(\beta=9\) and 5.5 N/m. All atoms and the cell are relaxed. These energies stand in for density-functional ones; they contain no electronic chemical energy.

The strain energies at \(x=1/2\) are 36.4, 47.2, 50.3 and 42.4 meV for [001], [110], [111] and [201]. The linear formula is 0.8 to 1.8 % higher. This gap is a finite-misfit effect whose size depends on the reference chosen: with each layer's own volume and lattice constant in place of the mean, the harmonic values are 1.5 to 2.4 % higher. At 0.07 % misfit the two agree within a relative \(2\times10^{-4}\). An independent test uses relaxed superlattices of \(n+n\) layers: \(2E(16)-E(8)\) cancels a \(1/n\) term and reproduces all four values within 0.03 meV.

The fit uses 55 structures with two to five cations per cell and nine cluster types: six pair shells, two triplets and one tetrahedron. These structures and the test superlattices have inversion symmetry on the cation lattice, so clusters related by inversion may share one \(J\). With \(y=E-E_{CS}\) (or \(y=E\) for the plain expansion), the fit minimizes
\[
\sum_s\Big(y_s-\sum_f\phi_{sf}J_f\Big)^2+t\sum_f\left(\frac{R_f}{R_1}\right)^4J_f^2 ,\qquad \phi_{sf}=D_f[\Pi_f-\Pi_f^{lin}]_s .
\]
Here \(R_f\) is the longest edge of the cluster and \(R_1\) the nearest-neighbour distance. Structures and clusters are held fixed in the comparison. The strength \(t\) is chosen separately for each expansion, to minimize the error on a structure left out of the fit.

Results at \(x=1/2\), in meV per cation:

| Layers | Reference | Setting on | Setting off |
|---|---|---|---|
| [001] 4+4 | 35.7 | 36.8 | 24.9 |
| [001] 16+16 | 36.2 | 36.5 | 6.2 |
| [110] 4+4 | 39.9 | 43.4 | 36.5 |
| [110] 16+16 | 45.4 | 46.3 | 9.1 |
| [111] 16+16 | 50.3 | 50.4 | 6.4 |
| [201] 4+4 | 32.7 | 33.6 | 37.3 |
| [201] 16+16 | 40.1 | 41.1 | 14.0 |

Over all 16 test superlattices, including 8+8 and 4+12, the rms error is 1.6 meV with the setting on and 24.9 meV with it off. At shorter periods the advantage depends on direction: for [110] 4+4 the two errors are equal in size, about 3.5 meV, with opposite signs, whereas for [001] 4+4 they are 1.0 meV with the setting on and \(-10.8\) meV with it off.

For superlattices the subtraction guarantees the limit, not the approach to it. Write \(E=e_{CS}-I/n\) and read \(I\) from \(n=16\). The reference gives \(I=2.7\), 28.0, \(-0.7\) and 36.5 meV for [001], [110], [111] and [201]; the prediction gives about \(-1.4\), 15, \(-2.3\) and 20. Only about half of the large interface terms is recovered, and the small [001] term has the wrong sign. The calculation does not isolate the cause.

## Guidance

**Judge the need by misfit.** To leading order \(e_{CS}\propto f^2\). With the elastic constants of this example, the hardest of the four directions costs \(51.2(f/7\,\%)^2\) meV at \(x=1/2\), or about 1 meV at 1 % misfit. If that is below the error you can accept, the setting may stay off. It may also stay off if you need only structures like those in the fit and their validation error is acceptable.

**Do not let short-cell validation decide.** The plain expansion has a leave-one-out error of 3.6 meV but a superlattice error of 24.9 meV. With the setting on, the figures are 1.2 and 1.6 meV. No fitting cell exceeds five cations, so leaving one out does not probe the long-period limit.

**Hold out longer superlattices.** Use two periods in a low-symmetry direction. An error that halves when the period doubles points to the interface term: for [110] it falls from 1.7 to 0.8 meV between \(n=8\) and 16. An error that tends to a constant points to a wrong \(e_{CS}\), for example one computed with other convergence settings than the fitted energies.

**Leave short-range chemistry to the fit.** Adding a nearest-neighbour pair energy with \(J=2\) meV to the fitting data changes the test energies by up to 10 meV. The refitted expansion, at unchanged \(t\), follows this within 0.015 meV. The added term is one of the expansion's own clusters, so this shows only that the penalty barely distorts it; chemistry outside the chosen clusters would be followed less well. Long-range electrostatic energy is not covered by this test.

## Beside a real film

The parameters are rough values in the regime of GaAs–InAs, whose misfit is indeed near 7 %. The force field gives \(C_{44}=52.2\) and 31.4 GPa, below the measured values of about 59.5 and 39.6 GPa; with measured elastic constants the linear \(e_{CS}\) changes by about 1 % for [001] but rises by 8 to 9 % for [110] and [111]. The absolute energies depend on the force field: raising both bending constants by 10 % raises \(e_{CS}\) for [001] by 6.9 %. A film held by a thick substrate also breaks the assumption that the stack is free. Clamped to a substrate of A, the same [001] stack costs 57.8 instead of 36.4 meV, because B carries the whole misfit. For such films, both \(e_{CS}\) and the fitted energies must be recomputed with the in-plane lattice fixed, and measured from pure crystals clamped in the same way. Along the film normal \(e_{CS}\) then vanishes, because the substrate alone sets the strain of each thick layer; along other directions it generally does not.

Coherence also has a thickness limit. Let \(b\) be the length of the Burgers vector, \(\theta\) its angle to the dislocation line in the interface, and \(\lambda\) its angle to the in-plane direction perpendicular to that line. In isotropic elasticity, with shear modulus \(\mu\) and Poisson ratio \(\nu\), a buried layer of thickness \(h\) and strain \(\epsilon\) pushes a threading dislocation with force \(2\mu\frac{1+\nu}{1-\nu}\epsilon hb\cos\lambda\). This must pay for two interface lines, each of energy \(\frac{\mu b^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}[\ln(h/b)+1]\) per length. Equating force and cost gives
\[
h=\frac{b(1-\nu\cos^2\theta)}{4\pi\epsilon(1+\nu)\cos\lambda}\left[\ln\frac hb+1\right].
\]
For \(\epsilon=f/2\), \(\theta=\lambda=60^\circ\), \(b=a/\sqrt2=0.414\) nm and \(\nu=0.34\) (the mean of \(C_{12}/(C_{11}+C_{12})\) for A and B), \(h\) is about 4.3 nm. The 1 added to the logarithm stands for the dislocation core and is uncertain: values from 0.5 to 1.4 move \(h\) from 3.3 to 5.0 nm. The isotropic formula also leans low: this \(\nu\) belongs to the shear modulus \((C_{11}-C_{12})/2\), whereas the larger \(C_{44}\) of these crystals makes the dislocation lines costlier and raises \(h\). With the anisotropic line energy for the mean elastic constants and the layer stress \(M_A\epsilon_A=3.35\) GPa, \(h\) is about 6.5 nm (5.3 to 7.5 nm over the same core range); with the constants of the softer B alone it is about 4.5 nm. Slabs of 8 layers (2.3 nm) lie below the estimate. Slabs of 16 (4.7 nm) lie within the spread of these estimates, which therefore do not settle whether dislocations would release part of their 36 meV. The estimate also assumes flat layers; at so large a misfit, growth often roughens into islands first.

Temperature matters too. At a rough growth temperature of 750 K the ideal mixing entropy is worth \(kT\ln2=45\) meV per cation, comparable to \(e_{CS}\), so these energies alone do not decide which phase is stable. Between 300 and 750 K, a rough difference in thermal expansion of \(10^{-6}\) per kelvin changes the strain energy by only about 1.3 %; the softening of the elastic constants over this range, roughly 5 % for GaAs, is the larger effect and is not included here. The remaining values are in the numerical output.

## Numbers as computed

```
A: a=0.565 nm, stretch=41.0 N/m, bend=9.0 N/m; C11,C12,C44 = 120.4,56.6,52.2 GPa
B: a=0.606 nm, stretch=35.0 N/m, bend=5.5 N/m; C11,C12,C44 = 85.0,48.7,31.4 GPa
misfit = 7.00 %
all energies below: meV per cation
x=1/2: dir, e_CS, isotropic minus full, linear, extrapolated VFF, 16(e_CS-E16)
[001] 36.411 0.00000 36.700 36.411 2.72
[110] 47.191 0.00000 48.043 47.218 27.97
[111] 50.266 0.00000 51.151 50.266 -0.68
[201] 42.392 0.00001 42.931 42.403 36.45
largest relative deviation from linear formula at 0.07 % misfit: 2.0e-04
|S|^2 of 2+2 superlattice, harmonics 0..3: [0.  0.5 0.  0.5]
fitting structures: 55, clusters: 9
VFF energy range in the fit: 13.83 to 51.21
mixed-space: t=3.2e-01, fit rms=0.984, leave-one-out rms=1.202
  J pairs 1-6: [ 2.862  0.514 -1.065  1.777 -0.278 -0.736] J triplets, tetrahedron: [-0.9   -0.135  0.144]
plain: t=1.0e+00, fit rms=3.128, leave-one-out rms=3.579
  J pairs 1-6: [ 2.392 -2.96  -1.865  0.915 -1.494 -0.881] J triplets, tetrahedron: [-0.611  0.381 -0.066]
dir, nA+nB, VFF, strain term, mixed-space prediction, plain prediction
[001] 4+4: 35.73 36.41 36.75 24.91
[001] 8+8: 36.07 36.41 36.58 12.46
[001] 16+16: 36.24 36.41 36.50 6.23
[001] 4+12: 31.01 31.39 31.56 12.46
[110] 4+4: 39.92 46.47 43.39 36.47
[110] 8+8: 43.67 46.87 45.33 18.24
[110] 16+16: 45.44 47.03 46.26 9.12
[110] 4+12: 35.79 40.27 38.73 18.24
[111] 4+4: 50.44 50.27 50.82 25.45
[111] 8+8: 50.35 50.27 50.55 12.73
[111] 16+16: 50.31 50.27 50.41 6.36
[111] 4+12: 43.27 43.27 43.55 12.73
[201] 4+4: 32.73 42.78 33.62 37.29
[201] 8+8: 37.82 42.47 39.89 28.08
[201] 16+16: 40.11 42.42 41.13 14.04
[201] 4+12: 29.87 36.66 33.08 23.36
rms error on superlattices: mixed-space 1.629, plain 24.935
largest error: mixed-space 3.472, plain 43.946
added nearest-pair chemical J = 2.0: largest added energy 10.000, largest prediction error from it 0.015
[001] x=1/2 clamped to substrate A: 57.79 (free-standing 36.41)
critical layer thickness = 4.28 nm; [001] slab of 8, 16 layers = 2.34, 4.68 nm
mixing entropy kT ln2 at 750 K = 44.8
thermal misfit (rough expansion difference 1e-06 /K) = 4.5e-04, energy change about 1.3 %
bending constants +10 %: e_CS[001] changes by 6.9 %
```
